# Does more channel charge always lower the sheet resistance?

**Question**

I am comparing AlN/GaN channels for a power switch. The sheet conductance is $G=en\mu$, so I expected that doubling the electron density $n$ would halve the sheet resistance. A colleague says that beyond some density the resistance goes up again, and that the turning point is where the phonon mobility equals the interface-roughness mobility. Is that right? Does it hold in general, and where would the turning point lie for realistic numbers?

**Answer**

Your colleague is right for some mobility laws, such as a constant phonon mobility with a roughness mobility falling as $1/n^2$, but not in general. The expectation of halving treats $\mu$ as fixed while $n$ changes. Taking the logarithm of $G=en\mu$ and differentiating gives

$$\frac{d\ln G}{d\ln n}=1+\frac{d\ln\mu}{d\ln n}.$$

Extra charge therefore raises $G$ as long as the mobility falls more slowly than $1/n$. Once it falls faster, extra charge does harm.

**The model with a peak at equal mobilities**

Here $n$ is the density per area, $e>0$ the elementary charge, and $R_s=1/G$ the low-field sheet resistance, without contacts. Assume that the scattering rates of phonons and roughness add. With one effective mass, each mobility is inversely proportional to its rate, so

$$\frac1\mu=\frac1{\mu_{ph}}+\frac1{\mu_r}.$$

Let $\mu_{ph}$ be constant and let $\mu_r=\mu_{ref}(n_{ref}/n)^2$, where $\mu_{ref}$ is the roughness mobility at a reference density $n_{ref}$. Define $n_0$ as the density at which $\mu_r=\mu_{ph}$:

$$\mu_{ref}\frac{n_{ref}^2}{n_0^2}=\mu_{ph}\quad\Rightarrow\quad n_0=n_{ref}\sqrt{\frac{\mu_{ref}}{\mu_{ph}}}.$$

With $x=n/n_0$ the roughness law becomes $\mu_r=\mu_{ph}/x^2$. Hence $1/\mu=(1+x^2)/\mu_{ph}$, and

$$G=en_0\mu_{ph}\,\frac{x}{1+x^2}.$$

The quotient rule gives

$$\frac{dG}{dx}=en_0\mu_{ph}\frac{(1+x^2)-2x^2}{(1+x^2)^2}=en_0\mu_{ph}\frac{1-x^2}{(1+x^2)^2}.$$

This is positive for $x<1$ and negative for $x>1$, so there is a single maximum, at $x=1$. There the component mobilities are equal, the total mobility is $\mu_{ph}/2$, and

$$G_{max}=\frac{en_0\mu_{ph}}2,\qquad \frac{G}{G_{max}}=\frac{2x}{1+x^2}.$$

For $x\ll1$ phonons dominate and $G\approx en\mu_{ph}$, which is your proportional law. For $x\gg1$ roughness dominates and $G\approx e\mu_{ph}n_0^2/n$, so the sheet resistance grows in proportion to the charge.

**Numbers**

Take $\mu_{ph}=2000$ cm²/Vs at 300 K and $\mu_r=8000$ cm²/Vs at $1.5\times10^{13}$ cm⁻². These are rough, rounded parameters. Then

$$n_0=1.5\times10^{13}\sqrt{8000/2000}=3.0\times10^{13}\ \text{cm}^{-2},$$

$$G_{max}=(1.602\times10^{-19})(3.0\times10^{13})(1000)\ \text{S}=4.81\ \text{mS},$$

so the lowest sheet resistance is 208 Ω/sq. Along the curve:

| $n$ (10¹³ cm⁻²) | $\mu_r$ (cm²/Vs) | $\mu$ (cm²/Vs) | $R_s$ (Ω/sq) |
|---|---|---|---|
| 0.75 | 32000 | 1882 | 442 |
| 1.5 | 8000 | 1600 | 260 |
| 3.0 | 2000 | 1000 | 208 |
| 4.5 | 889 | 615 | 225 |
| 6.0 | 500 | 400 | 260 |

Doubling the charge from the peak would give 104 Ω/sq at fixed mobility. The model gives 260 Ω/sq, the same as at $1.5\times10^{13}$ cm⁻². The match follows from $x/(1+x^2)$, which is unchanged when $x$ is replaced by $1/x$.

The maximum is broad. Setting $2x/(1+x^2)=0.9$ gives $0.9x^2-2x+0.9=0$, so

$$x=\frac{1\pm\sqrt{1-0.9^2}}{0.9}=0.63\ \text{or}\ 1.60.$$

Between 1.9 and $4.8\times10^{13}$ cm⁻² the conductance stays within 10 % of its maximum.

**Where the peak lies for other exponents**

Now let $\mu_{ph}\propto n^{-s}$ and $\mu_r\propto n^{-p}$, and write $r=\mu_r/\mu_{ph}$. Since $\ln\mu=-\ln(1/\mu_{ph}+1/\mu_r)$, and the two terms in the bracket have logarithmic slopes $s$ and $p$,

$$\frac{d\ln\mu}{d\ln n}=-\frac{s/\mu_{ph}+p/\mu_r}{1/\mu_{ph}+1/\mu_r}=-\frac{sr+p}{r+1}.$$

The last step multiplies numerator and denominator by $\mu_r$. Therefore

$$\frac{d\ln G}{d\ln n}=1-\frac{sr+p}{r+1}=\frac{(1-s)r-(p-1)}{r+1}.$$

For $s<1<p$, $r$ falls with density and this slope passes from positive to negative at

$$\frac{\mu_r}{\mu_{ph}}=\frac{p-1}{1-s}.$$

The ratio is 1 whenever $s+p=2$, which includes $s=0$, $p=2$. With $s=0$, $p=3$ it is 2. With $s=0$ and $p\le1$ there is no peak, because the slope stays positive.

If the phonon mobility falls as $n^{-0.3}$, with both mobilities held at their values at $1.5\times10^{13}$ cm⁻², the ratio at the peak is $1/0.7=1.43$ and the peak moves to $2.75\times10^{13}$ cm⁻².

**Where the square law comes from, and when it fails**

Electrons at depth $z$ are drawn towards the interface by a field whose size is set by the channel charge lying deeper. Let $\rho(z)$ be the electron density per volume and $N(z)=\int_z^\infty\rho\,dz'$. Gauss's law gives the field magnitude $F(z)=eN(z)/\varepsilon$, if no other charge lies deeper and the field vanishes far below the channel. Since $\rho=-dN/dz$, the average over the electrons is

$$\bar F=\frac1n\int_0^\infty\rho F\,dz=-\frac{e}{\varepsilon n}\int_0^\infty N\frac{dN}{dz}\,dz=\frac{e}{\varepsilon n}\frac{N(0)^2}{2}=\frac{en}{2\varepsilon}.$$

Suppose a hard wall moves a small distance $\delta$ into the channel at fixed potential. The shifted wavefunction $\psi(z-\delta)$ meets the new boundary condition and has energy higher by $\delta$ times the mean force. Its remaining error is of first order in $\delta$, which changes the energy only at second order. With one subband occupied, the level thus shifts by $e\bar F\delta$, and a rough wall scatters with a squared matrix element proportional to $\bar F^2\propto n^2$. This leaves out the polarization charge at a real AlN/GaN interface, which moves with the wall. Being positive, it lowers the electron energy as it moves into the channel, so it adds a term of opposite sign to the matrix element, and this term is not proportional to $n$.

The density also enters through the scattering angles. Take roughness of rms height $\Delta$ with height correlation $\Delta^2e^{-R^2/\Lambda^2}$ at lateral distance $R$, where $\Lambda$ is the correlation length. Its Fourier transform is $\pi\Delta^2\Lambda^2e^{-q^2\Lambda^2/4}$. The golden rule for elastic scattering on the Fermi circle is

$$\frac1\tau=\frac{2\pi}{\hbar}\int\frac{d^2k'}{(2\pi)^2}|M|^2(1-\cos\theta)\,\delta(E-E').$$

The radial integral gives $m/\hbar^2$, and the angles from $\pi$ to $2\pi$ repeat those from 0 to $\pi$. Without screening,

$$\frac1\tau=\frac{m(e\bar F)^2\Delta^2\Lambda^2}{\hbar^3}\int_0^\pi(1-\cos\theta)\,e^{-q^2\Lambda^2/4}\,d\theta,$$

with $q=2k_F\sin(\theta/2)$ and $k_F=\sqrt{2\pi n}$ for two spins and one valley.

- For $k_F\Lambda\ll1$ the exponential is 1 and the integral is $\pi$. The rate goes as $n^2$, so $p=2$.
- For $k_F\Lambda\gg1$ small angles dominate: $1-\cos\theta\approx\theta^2/2$ and $q\approx k_F\theta$. The integral becomes $\sqrt\pi/(k_F\Lambda)^3\propto n^{-3/2}$, so $p=2-\tfrac32=\tfrac12$.

Smooth roughness therefore does not give the square law. I also evaluated the rate with the Thomas–Fermi screening of an infinitely thin electron sheet, which multiplies the integrand by $[q/(q+q_{TF})]^2$ with $q_{TF}=me^2/(2\pi\varepsilon\hbar^2)$. The mass was $0.2\,m_e$ and the relative permittivity 8.9, and $\Delta$ was chosen to keep $\mu_r=8000$ cm²/Vs at the reference density:

| $\Lambda$ (nm) | $\Delta$ (nm) | $p$ at $3\times10^{13}$ cm⁻² | Peak (10¹³ cm⁻²) |
|---|---|---|---|
| 0.5 | 0.21 | 1.91 | 3.13 |
| 1.0 | 0.13 | 1.04 | none up to 10 |
| 1.5 | 0.14 | 0.30 | none up to 10 |

The last exponent lies below $\tfrac12$, which is the limit for long unscreened roughness and not a lower bound. The correlation length thus decides whether this model has a peak at all in the range examined. A length of 0.5 nm is only about 1.5 lattice spacings, and the fitted heights lie below one monolayer step of about 0.26 nm, so these are effective parameters at the edge of a continuum description. The position of the peak for 0.5 nm is uncertain. Including the finite thickness of the channel in the screening moves it to 4.0 or $4.1\times10^{13}$ cm⁻², for a self-consistent or a variational wavefunction. That maximum is shallow: the conductance at $10^{14}$ cm⁻² lies within about 2 % of it. Adding a polarization charge of $6\times10^{13}$ cm⁻² that moves with the wall partly cancels the wall term, most of all at low density, and brings the peak to between 1.7 and $1.8\times10^{13}$ cm⁻², depending on the wavefunction and the screening used. For 1.0 and 1.5 nm neither change produces a peak in this range.

**What the simple model leaves out**

*Adding the rates.* At the peak density the one-subband Fermi energy is 0.36 eV, or 14 $k_BT$, so transport samples a narrow energy range. For $\Lambda=0.5$ nm, with an energy-independent phonon rate, adding the inverses of the energy-averaged mobilities overestimates $\mu$ by less than 0.01 % of the energy-resolved value. The roughness rate hardly depends on energy there. Inelastic phonon scattering is not covered by this figure.

*More than one subband.* A self-consistent Hartree calculation at 300 K, with a hard wall and a buffer field of 0.10 MV/cm, puts 14 % of the electrons above the lowest subband at $3\times10^{13}$ cm⁻². A local exchange-correlation term lowers this to 12 %, and halving or doubling the buffer field shifts it by about one point. Scattering between subbands is missing from the roughness estimate. The wavefunction slopes at the walls give a mean field of 3.14 MV/cm, against $6.10/2+0.10=3.15$ MV/cm from the formula plus the buffer field.

*Band nonparabolicity.* A two-band estimate, taken to first order in the kinetic energy, raises the mass by about 19 % over its band-edge value in the hard-wall channel, and by about 16 % with a 1.9 eV barrier. At fixed scattering time the larger rise would lower a calculated mobility by about 16 %. Here the mobilities are inputs.

*High fields.* The channel charge alone gives an interface field of 6.1 MV/cm in GaN, above the rough bulk breakdown field of 3 MV/cm. In the hard-wall calculation the bands bend by only 1.35 eV over 25 nm, however, less than the 3.4 eV gap, so within this depth the vertical field alone cannot supply the energy for pair creation. For a 4 nm AlN barrier with a 1.9 eV offset, a barrier mass of $0.3\,m_e$ and a barrier field of 6.1 MV/cm, the exponential factor in the tunnelling probability is about $4\times10^{-14}$. A mass of 0.25 or $0.4\,m_e$ changes it to about $5\times10^{-13}$ or $3\times10^{-16}$. These values use the Fermi level of the hard-wall calculation. Letting the wavefunctions enter the barrier lowers that level and brings the factor at $0.3\,m_e$ to about $5\times10^{-15}$, while a two-band decay constant for a 6.1 eV gap, in place of the parabolic one, raises the hard-wall value to about $10^{-11}$. Only its smallness is meaningful. Leakage through defects is not included.

*Temperature.* If $\mu_{ph}$ falls as $T^{-2}$, a rough law, it is 889 cm²/Vs at 450 K. With roughness unchanged, the peak moves up to $4.5\times10^{13}$ cm⁻², because roughness must become stronger to match the phonons. Since $G_{max}\propto n_0\mu_{ph}\propto\sqrt{\mu_{ph}}$, the minimum resistance rises to 312 Ω/sq.

**Beside real AlN/GaN channels**

Densities of roughly 2 to $3\times10^{13}$ cm⁻² and room-temperature mobilities of order 1000 cm²/Vs are typical, so the peak of the example lies at the upper end of the usual range. Good layers can have sheet resistances below 200 Ω/sq, which the square law with these two mobilities cannot reach. Either a chosen mobility is too low for them, or their roughness mobility falls more slowly with density. The falling branch is harder to reach: at $6\times10^{13}$ cm⁻² the electrons would balance the whole assumed polarization charge, leaving almost no field in the barrier. The least secure assumption is the square law. For 0.5 nm roughness the screened estimates above put the peak between about 1.7 and $4.1\times10^{13}$ cm⁻², depending on what they include, and for 1 nm they show no peak in the examined range.

For your switch, measure $\mu(n)$ on layers with comparable interfaces, at the operating temperature. More charge lowers the sheet resistance while $d\ln\mu/d\ln n>-1$, whichever mechanisms set the mobility. The numerical output lists most of the values used here.

## Calculated quantities

```
phonon mobility, 300 K: 2000 cm2/Vs
roughness mobility at 1.5e13 cm^-2: 8000 cm2/Vs
density (1e13 cm^-2), mu_r, mu (cm2/Vs), Rs (ohm/sq):
  0.75  32000  1882  442.1
  1.50  8000  1600  260.1
  2.00  4500  1385  225.4
  3.00  2000  1000  208.1
  4.50  889  615  225.4
  6.00  500  400  260.1
peak density: 3.000e13 cm^-2
peak conductance: 4.807 mS
minimum sheet resistance: 208.1 ohm/sq
fixed-mobility guess at twice peak density: 104.0 ohm/sq
90% conductance window: 1.88 to 4.79 e13 cm^-2
peak if mu_ph falls as n^-0.3: 2.75e13 cm^-2
phonon mobility at 450 K, T^-2 law: 889 cm2/Vs
peak density at 450 K: 4.50e13 cm^-2
minimum sheet resistance at 450 K: 312.1 ohm/sq
screened roughness model, exponent p at the basic peak density:
  length 0.5 nm: p 1.91, height 0.21 nm, peak 3.13e13 cm^-2
  length 1.0 nm: p 1.04, height 0.13 nm, no peak up to 10e13 cm^-2
  length 1.5 nm: p 0.30, height 0.14 nm, no peak up to 10e13 cm^-2
overestimate from adding averaged rates: 0.00 %
inputs: mass 0.2 m_e, permittivity 8.9, gap 3.4 eV
one-subband Fermi energy: 0.359 eV = 13.9 kT
Hartree levels 1, 2: 0.847, 1.114 eV
Hartree Fermi level: 1.155 eV
share above lowest subband, 1.5e13: 10.6 %
share above lowest subband, 3.0e13: 14.3 %
field at interface in GaN: 6.10 MV/cm
mean field on electrons (with buffer): 3.14 MV/cm
buffer field: 0.10 MV/cm
band bending over 25 nm: 1.35 eV
polarization charge, rough: 6.0e13 cm^-2
field in AlN barrier: 6.10 MV/cm
barrier: 4 nm, offset 1.9 eV, mass 0.3 m_e
barrier tunnelling probability: 3.7e-14
mass rise from nonparabolic band: 19 %
```
